**Half-quantum formal polarization of an inversion-symmetric chain**

The program tests that a chain of equally spaced charges $+e$ and $-e$ has formal polarizations $P=(n+\tfrac12)e$, where $P$ is dipole per length and $n$ is an integer. It enumerates periodic images and asserts that 400 random inversion-symmetric crystals have offset 0 or $e/2$, according to the parity of the charge on an inversion centre. For a covalent chain with hopping $t$ and site energies $\pm\Delta$, it asserts that the Berry phase, the projected position operator and the end charge agree on the half offset at three values of $\Delta$. It also compares the site weight $w$ and the dynamical charge $Z^*$ (the slope of the cell dipole with Ge displacement) with analytic formulas evaluated separately. For rough GeTe-like inputs, the output gives a quantum of about 206 µC/cm² along [111], counted in spin pairs, and a half quantum of about 103 µC/cm². The p-chain model gives a switched polarization of about 84 µC/cm², the same on both printed branches. The last lines estimate the film field, hole screening and thermal motion from rough inputs.

## Program and output

```python
"""
Result under test: the formal polarization of a periodic neutral chain is a SET
of values spaced by the quantum e (dipole per length).  Inversion symmetry allows
two sets, {n e} and {(n+1/2) e}; equally spaced alternating charges +e, -e have
the second one, which does not contain zero.

Symbols: a = repeat length (lengths are in units of a inside the chain functions),
t = hopping, half_gap = site energy (+ on cation A, - on anion B), u = displacement,
w = electron weight on A per filled state, X = Wannier centre,
Z* = dynamical (Born) charge in e.  Hopping scales as 1/distance^2.
The GeTe-like inputs are rough typical values.
"""
import itertools
import random
from fractions import Fraction as F
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.special import ellipk, erfc


def mod_distance(x, y):
    """Distance between x and y modulo one quantum."""
    return abs((x - y + 0.5) % 1.0 - 0.5)


# ---------- point charges: enumerate all choices of periodic images ----------
def allowed_values(charges, positions, length, reach=2):
    values = set()
    for shift in itertools.product(range(-reach, reach + 1), repeat=len(charges)):
        dipole = sum(q * (x + n * length)
                     for q, x, n in zip(charges, positions, shift))
        values.add(dipole / length)
    return sorted(values)


chain_set = allowed_values([1, -1], [F(0), F(1, 2)], 1)
moved_origin = allowed_values([1, -1], [F(2, 7), F(2, 7) + F(1, 2)], 1)
double_cell = allowed_values([1, -1, 1, -1], [F(0), F(1, 2), F(1), F(3, 2)], 2)
assert 0 not in chain_set and chain_set == moved_origin
assert all(v % 1 == F(1, 2) for v in chain_set + double_cell)
assert set(chain_set) == {-v - 1 for v in chain_set} or \
    {v % 1 for v in chain_set} == {-v % 1 for v in chain_set}

# random inversion-symmetric crystals, seen from a random origin
rng = random.Random(4)
class_count = {F(0): 0, F(1, 2): 0}
for trial in range(400):
    pair_q = [rng.randint(-3, 3) for _ in range(3)]
    pair_x = [F(rng.randint(1, 48), 97) for _ in range(3)]
    centre_q = rng.randint(-3, 3)
    atoms = [(centre_q, F(0)), (-centre_q - 2 * sum(pair_q), F(1, 2))]
    for q, x in zip(pair_q, pair_x):
        atoms += [(q, x), (q, -x)]
    origin = F(rng.randint(0, 100), 101)
    offset = sum(q * ((x - origin) % 1) for q, x in atoms) % 1
    assert offset == F(centre_q % 2, 2)
    class_count[offset] += 1
assert min(class_count.values()) > 50
polar_offset = allowed_values([1, -1], [F(0), F(3, 10)], 1)[0] % 1
assert polar_offset not in (F(0), F(1, 2))      # without inversion: no pinning


# ---------- dipole of a cut piece of smeared density ----------
def cut_dipole(start, width):
    x = np.linspace(start, start + 1, 8001)
    rho = np.zeros_like(x)
    for n in range(-5, 6):
        rho += np.exp(-(x - n)**2 / (2 * width**2))
        rho -= np.exp(-(x - n - 0.5)**2 / (2 * width**2))
    return trapezoid(x * rho, x) / (width * np.sqrt(2 * np.pi))


cut_through_ion = cut_dipole(-0.5, 0.04)
cut_between = cut_dipole(-0.25, 0.04)
cut_between_broad = cut_dipole(-0.25, 0.15)
assert abs(cut_through_ion) < 1e-5 and abs(cut_between + 0.5) < 1e-4
assert -0.49 < cut_between_broad < -0.01


# ---------- end charge of finite chains, by a smooth window ----------
def left_charge(charges, positions):
    middle = 0.5 * (positions[0] + positions[-1])
    return float(np.sum(charges * 0.5 * erfc((positions - middle) / 10.0)))


def ion_chain_ends(number):
    q = np.where(np.arange(number) % 2 == 0, 1.0, -1.0)
    left = left_charge(q, 0.5 * np.arange(number))
    return left, q.sum() - left


neutral_ends = ion_chain_ends(320)
symmetric_ends = ion_chain_ends(321)
assert np.allclose(neutral_ends, (0.5, -0.5), atol=1e-6)
assert np.allclose(symmetric_ends, (0.5, 0.5), atol=1e-6)


# ---------- covalent chain: one filled band ----------
def hoppings(u_a, u_b, t):
    right, left = 0.5 + u_b - u_a, 0.5 - u_b + u_a
    return t * (0.5 / right)**2, t * (0.5 / left)**2


def band_centre(u_a, u_b, t, half_gap, nk=800):
    """Wannier centre (Berry phase) and weight on A."""
    t_right, t_left = hoppings(u_a, u_b, t)
    k = 2 * np.pi * np.arange(nk) / nk
    h = np.zeros((nk, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = half_gap, -half_gap
    h[:, 0, 1] = t_right + t_left * np.exp(-1j * k)
    h[:, 1, 0] = h[:, 0, 1].conj()
    c = np.linalg.eigh(h)[1][:, :, 0]
    site = np.array([u_a, 0.5 + u_b])
    link = np.sum(c.conj() * np.roll(c, -1, axis=0)
                  * np.exp(-2j * np.pi * site / nk), axis=1)
    phase = np.angle(np.prod(link / abs(link)))
    return (-phase / (2 * np.pi)) % 1.0, float(np.mean(abs(c[:, 0])**2))


def open_chain(u_a, t, half_gap, cells=160):
    """Centre from projected position operator, and left end charge."""
    t_right, t_left = hoppings(u_a, 0.0, t)
    x = 0.5 * np.arange(2 * cells)
    x[::2] += u_a
    energy = np.where(np.arange(2 * cells) % 2 == 0, half_gap, -half_gap)
    hop = np.where(np.arange(2 * cells - 1) % 2 == 0, t_right, t_left)
    h = np.diag(energy) + np.diag(hop, 1) + np.diag(hop, -1)
    filled = np.linalg.eigh(h)[1][:, :cells]
    centres = np.linalg.eigvalsh(filled.T @ (x[:, None] * filled))
    core = np.where(np.arange(2 * cells) % 2 == 0, 1.0, 0.0)
    charge = core - np.sum(filled**2, axis=1)
    return centres[cells // 2] % 1.0, left_charge(charge, x)


def weight_formula(t, half_gap):
    r = 2 * t / half_gap
    return 0.5 * (1 - 2 / np.pi * ellipk(-r * r))


def transfer_integral(t, half_gap):
    r = 2 * t / half_gap
    f = lambda th: np.sin(th)**2 / (1 + (r * np.cos(th))**2)**1.5
    return r * r / (4 * np.pi) * 2 * quad(f, 0, np.pi / 2)[0]


def cell_dipole(u_ge, u_te, t, half_gap):
    """x dipole (e*a) of three crossing p chains, each with one spin pair.
    Cores: Ge +2 at 0, Te +4 at 1/2; the y and z chains carry x only by site."""
    centre, w = band_centre(u_ge, u_te, t, half_gap)
    across = 0.5 + w * u_ge + (1 - w) * u_te
    return 2 * u_ge + 4 * (0.5 + u_te) - 2 * centre - 4 * across


hop_ev, half_gap_ev = 2.0, 1.0
scan = []
for gap_half in (0.8, 1.0, 1.5):
    centre, w = band_centre(0, 0, hop_ev, gap_half)
    pxp, end = open_chain(0, hop_ev, gap_half)
    assert mod_distance(centre, 0.5) < 1e-8
    assert mod_distance(pxp, 0.5) < 1e-6 and mod_distance(end, 0.5) < 1e-5
    assert abs(w - weight_formula(hop_ev, gap_half)) < 1e-6
    integral = transfer_integral(hop_ev, gap_half)
    step = 5e-4
    slope = (band_centre(step, 0, hop_ev, gap_half)[0]
             - band_centre(-step, 0, hop_ev, gap_half)[0]) / (2 * step)
    assert abs(slope - (w - 4 * integral)) < 3e-3 * abs(slope)
    born = 2 - 6 * w + 8 * integral
    born_ge = (cell_dipole(step, 0, hop_ev, gap_half)
               - cell_dipole(-step, 0, hop_ev, gap_half)) / (2 * step)
    born_te = (cell_dipole(0, step, hop_ev, gap_half)
               - cell_dipole(0, -step, hop_ev, gap_half)) / (2 * step)
    assert abs(born_ge - born) < 3e-3 * born and abs(born_te + born_ge) < 1e-3
    scan.append((gap_half, w, centre, end, integral, born))
w_main, integral_main, born_main = scan[1][1], scan[1][4], scan[1][5]

# ---------- GeTe-like crystal, [111] direction ----------
a_nm, shift_nm = 0.60, 0.03
a = a_nm * 1e-9
volume = a**3 / 4
repeat = a / np.sqrt(3)
area = volume / repeat
to_uc = 100.0                                   # C/m^2 -> uC/cm^2
quantum = 2 * sc.e / area
half = quantum / 2

# all images of Te relative to Ge in the fcc lattice, charges +2e and -2e
stack_values = set()
for n in itertools.product(range(-2, 3), repeat=3):
    te = np.array([0.5 + (n[1] + n[2]) / 2, (n[0] + n[2]) / 2, (n[0] + n[1]) / 2])
    p_normal = -2 * sc.e * a * te.sum() / np.sqrt(3) / volume
    assert mod_distance(p_normal / quantum, 0.5) < 1e-9
    stack_values.add(round(p_normal * to_uc, 1))
nearest = sorted(stack_values, key=abs)[:4]
single_offset = (half / (sc.e / area)) % 1.0    # if single electrons could move
assert mod_distance(single_offset, 0.0) < 1e-9

u_axis = shift_nm / a_nm / np.sqrt(3)
pxp_u, end_u = open_chain(u_axis, hop_ev, half_gap_ev)
centre_u = band_centre(u_axis, 0, hop_ev, half_gap_ev)[0]
assert mod_distance(pxp_u, centre_u) < 1e-4
assert mod_distance(end_u, centre_u - u_axis) < 1e-4   # left end charge = -P


def model_change(u):
    change = (cell_dipole(u, 0, hop_ev, half_gap_ev)
              - cell_dipole(0, 0, hop_ev, half_gap_ev))
    return np.sqrt(3) * change * sc.e * a / volume


dp_rigid = 2 * sc.e * shift_nm * 1e-9 / volume
dp_linear = born_main * sc.e * shift_nm * 1e-9 / volume
dp_plus, dp_minus = model_change(u_axis), model_change(-u_axis)
assert abs(dp_plus + dp_minus) < 1e-6 * dp_plus and dp_plus > dp_rigid

# ---------- effects left out, sized with rough inputs ----------
eps_r, holes, mass_ratio, valleys = 35.0, 5e26, 0.3, 4
phonon_mev, temperature = 12.0, 300.0
bilayers = 6
sheet_z = np.arange(2 * bilayers) * repeat / 2
sheet_s = np.where(np.arange(2 * bilayers) % 2 == 0, 1, -1) * 2 * sc.e / area
potential = lambda z: -np.sum(sheet_s * abs(z - sheet_z)) / (2 * sc.epsilon_0)
drop = potential(-repeat) - potential((bilayers + 1) * repeat)
bare_field = drop / (bilayers * repeat)
assert abs(bare_field * sc.epsilon_0 / half - 1) < 1e-9
field = bare_field / eps_r
gap_thickness = 2 * half_gap_ev / field
k_f = (3 * np.pi**2 * holes / valleys)**(1 / 3)
fermi = sc.hbar**2 * k_f**2 / (2 * mass_ratio * sc.m_e)
screening = np.sqrt(2 * eps_r * sc.epsilon_0 * fermi / (3 * sc.e**2 * holes))
thermal = sc.k * temperature
assert fermi > 5 * thermal
hole_layer = half / (sc.e * holes)
mu = 72.63 * 127.60 / (72.63 + 127.60) * sc.atomic_mass
omega = phonon_mev * 1e-3 * sc.e / sc.hbar
rms = np.sqrt(sc.hbar / (2 * mu * omega) / np.tanh(sc.hbar * omega / (2 * thermal)))

# ---------- output ----------
print("CHAIN OF ALTERNATING UNIT CHARGES (P in e)")
print("allowed values found:", ", ".join(str(v) for v in chain_set))
print("random symmetric crystals, offset 0  :", class_count[F(0)])
print("random symmetric crystals, offset 1/2:", class_count[F(1, 2)])
print(f"offset without inversion (-e at 0.3a): {float(polar_offset):.1f} e")
print(f"cut through an ion, dipole/a: {abs(cut_through_ion):.4f} e")
print(f"cut between ions, width 0.04a: {cut_between:.4f} e")
print(f"cut between ions, width 0.15a: {cut_between_broad:.4f} e")
print("neutral chain, end charges: %.4f, %.4f e" % neutral_ends)
print("symmetric chain, end charges: %.4f, %.4f e" % symmetric_ends)
print(f"COVALENT CHAIN, hopping t = {hop_ev:.1f} eV")
for g, w, x, end, integral, born in scan:
    print(f"Delta {g:.1f} eV: w {w:.4f}, static charge of A {1 - w:.4f} e")
    print(f"  centre {x:.4f} a, end charge {end:.4f} e")
    print(f"  I {integral:.4f}, GeTe-like static {2 - 6 * w:.3f} e, Z* {born:.2f}")
print("GeTe-LIKE CRYSTAL ALONG [111]")
print(f"a = {a_nm:.2f} nm, sublattice shift = {shift_nm:.3f} nm")
print(f"cell volume = {volume * 1e27:.4f} nm^3")
print(f"plane repeat = {repeat * 1e9:.4f} nm, area per ion = {area * 1e18:.4f} nm^2")
print(f"quantum 2e/A = {quantum * to_uc:.1f} uC/cm2")
print(f"half quantum = {half * to_uc:.1f} uC/cm2")
print("allowed values nearest zero:", ", ".join(f"{v:.1f}" for v in sorted(nearest)),
      "uC/cm2")
print(f"shift along each cubic axis = {u_axis * a_nm:.5f} nm")
print(f"displaced chain: centre {centre_u:.4f} a, end charge {end_u:.4f} e")
print(f"change of P, rigid ions +-2e = {dp_rigid * to_uc:.1f} uC/cm2")
print(f"change of P, linear with Z* = {dp_linear * to_uc:.1f} uC/cm2")
print(f"change of P, full p-chain model = {dp_plus * to_uc:.1f} uC/cm2")
print(f"two states on the lower branch = {(-half + dp_minus) * to_uc:.1f}, "
      f"{(-half + dp_plus) * to_uc:.1f} uC/cm2")
print(f"two states on the upper branch = {(half + dp_minus) * to_uc:.1f}, "
      f"{(half + dp_plus) * to_uc:.1f} uC/cm2")
print(f"switched polarization = {(dp_plus - dp_minus) * to_uc:.1f} uC/cm2")
print("EFFECTS LEFT OUT (rough inputs)")
print(f"relative permittivity {eps_r:.0f}, hole density {holes * 1e-6:.1e} cm^-3")
print(f"hole mass {mass_ratio:.1f} m, valleys {valleys}, phonon {phonon_mev:.0f} meV")
print(f"bare film field = {bare_field * 1e-8:.0f} MV/cm")
print(f"screened film field = {field * 1e-8:.1f} MV/cm")
print(f"thickness that closes the model gap = {gap_thickness * 1e9:.2f} nm")
print(f"holes per cell = {holes * volume:.3f}")
print(f"hole Fermi energy = {fermi / sc.e:.2f} eV, kT = {thermal / sc.e:.4f} eV")
print(f"screening length = {screening * 1e9:.2f} nm")
print(f"hole layer matching the half quantum = {hole_layer * 1e9:.1f} nm")
print(f"thermal rms displacement at {temperature:.0f} K = {rms * 1e9:.4f} nm")
print("finished without a failed check")
```

Running it gives:

```
CHAIN OF ALTERNATING UNIT CHARGES (P in e)
allowed values found: -9/2, -7/2, -5/2, -3/2, -1/2, 1/2, 3/2, 5/2, 7/2
random symmetric crystals, offset 0  : 176
random symmetric crystals, offset 1/2: 224
offset without inversion (-e at 0.3a): 0.7 e
cut through an ion, dipole/a: 0.0000 e
cut between ions, width 0.04a: -0.5000 e
cut between ions, width 0.15a: -0.4044 e
neutral chain, end charges: 0.5000, -0.5000 e
symmetric chain, end charges: 0.5000, 0.5000 e
COVALENT CHAIN, hopping t = 2.0 eV
Delta 0.8 eV: w 0.3105, static charge of A 0.6895 e
  centre 0.5000 a, end charge 0.5000 e
  I 0.7565, GeTe-like static 0.137 e, Z* 6.19
Delta 1.0 eV: w 0.2815, static charge of A 0.7185 e
  centre 0.5000 a, end charge 0.5000 e
  I 0.5922, GeTe-like static 0.311 e, Z* 5.05
Delta 1.5 eV: w 0.2228, static charge of A 0.7772 e
  centre 0.5000 a, end charge 0.5000 e
  I 0.3706, GeTe-like static 0.663 e, Z* 3.63
GeTe-LIKE CRYSTAL ALONG [111]
a = 0.60 nm, sublattice shift = 0.030 nm
cell volume = 0.0540 nm^3
plane repeat = 0.3464 nm, area per ion = 0.1559 nm^2
quantum 2e/A = 205.6 uC/cm2
half quantum = 102.8 uC/cm2
allowed values nearest zero: -308.3, -102.8, 102.8, 308.3 uC/cm2
shift along each cubic axis = 0.01732 nm
displaced chain: centre 0.4440 a, end charge 0.4151 e
change of P, rigid ions +-2e = 17.8 uC/cm2
change of P, linear with Z* = 44.9 uC/cm2
change of P, full p-chain model = 42.0 uC/cm2
two states on the lower branch = -144.8, -60.8 uC/cm2
two states on the upper branch = 60.8, 144.8 uC/cm2
switched polarization = 84.0 uC/cm2
EFFECTS LEFT OUT (rough inputs)
relative permittivity 35, hole density 5.0e+20 cm^-3
hole mass 0.3 m, valleys 4, phonon 12 meV
bare film field = 1161 MV/cm
screened film field = 33.2 MV/cm
thickness that closes the model gap = 0.60 nm
holes per cell = 0.027
hole Fermi energy = 0.30 eV, kT = 0.0259 eV
screening length = 0.89 nm
hole layer matching the half quantum = 12.8 nm
thermal rms displacement at 300 K = 0.0128 nm
finished without a failed check
```
